# Activation Energy of Bias-Stress Relaxation from Two Temperatures

## Problem

The threshold voltage of an amorphous-oxide transistor drifts while a gate bias is applied. "Stress" here means this electrical bias, not a mechanical load. The fraction of the final shift reached after a time $t$ is described by the stretched exponential

$$
F(t)=1-\exp\left[-\left(\frac{t}{\tau}\right)^{\beta}\right],
$$

where $\tau$ is the relaxation time and $\beta$ a dimensionless exponent. At the same gate bias and illumination, $\tau_1=10^5$ s at $T_1=300$ K and $\tau_2=10^3$ s at $T_2=350$ K.

(a) Find the activation energy $E_a$, assuming one thermally activated process whose barrier and prefactor do not depend on temperature.

(b) Find the prefactor and predict $\tau$ at 325 K.

(c) For $\beta=0.5$ at both temperatures, what fraction of the shift is reached after $10^4$ s?

(d) How does $E_a$ respond to errors in the data?

(e) Under what conditions is $E_a$ the height of a microscopic barrier, and how large are the corrections?

Energies are in eV, times in seconds and temperatures in kelvin. Boltzmann's constant is $k=8.617333\times10^{-5}$ eV/K.

## Hints

1. Write the Arrhenius law at both temperatures and divide. One unknown drops out.
2. Plot $\ln\tau$ against $1/T$ in your mind. What are the slope and the intercept?
3. For (d), an error in a time enters through its logarithm.
4. For (e), consider a particle that diffuses out of a potential well. Find an equation for its mean escape time by following it for one short time step.
5. If the prefactor depends on temperature, ask what the slope between two points averages.

## Solution

### (a) The activation energy

A thermally activated process with a constant prefactor $\tau_0$ obeys

$$
\tau(T)=\tau_0\,e^{E_a/kT}.
$$

The exponent is positive because $\tau$ is a time: heating raises the rate $1/\tau$ and shortens $\tau$. Dividing the law at $T_1$ by the law at $T_2$ removes $\tau_0$:

$$
\frac{\tau_1}{\tau_2}=\exp\left[\frac{E_a}{k}\left(\frac1{T_1}-\frac1{T_2}\right)\right].
$$

Taking the logarithm and solving for the energy gives

$$
E_a=\frac{k\ln(\tau_1/\tau_2)}{\Delta},\qquad
\Delta=\frac1{T_1}-\frac1{T_2}.
$$

For the data, $\ln(\tau_1/\tau_2)=\ln100=4.60517$ and $\Delta=4.7619\times10^{-4}$ K$^{-1}$. The energy per unit of logarithm is $k/\Delta=0.18096$ eV, so

$$
E_a=0.18096\times4.60517\ \text{eV}=0.833\ \text{eV},
$$

or 80.4 kJ/mol. Equal times would give $E_a=0$, as they should for a process that heat does not accelerate.

Two points fix the two parameters $E_a$ and $\tau_0$. They leave nothing over with which to test the Arrhenius law, which remains an assumption.

### (b) The prefactor and an intermediate temperature

Solving the law at $T_1$ for the prefactor gives $\tau_0=\tau_1e^{-E_a/kT_1}$. The exponent follows from the result of (a):

$$
\frac{E_a}{kT_1}=\frac{\ln(\tau_1/\tau_2)}{T_1\Delta}
=\frac{T_2}{T_2-T_1}\ln\frac{\tau_1}{\tau_2}
=7\ln100=32.236,
$$

because $T_1\Delta=1-T_1/T_2=(T_2-T_1)/T_2$. Hence $\tau_0=10^5\times100^{-7}$ s $=10^{-9}$ s.

At 325 K the exponent is $32.236\times300/325=29.756$, and

$$
\tau(325\ \text{K})=10^{-9}\,e^{29.756}\ \text{s}=8.4\times10^3\ \text{s}.
$$

This is below the geometric mean of the two times, $10^4$ s. The geometric mean belongs to the midpoint in $1/T$, which lies at $2T_1T_2/(T_1+T_2)=323$ K, and 325 K is slightly hotter.

### (c) The shift after $10^4$ s

At 300 K, $t/\tau=0.1$, and at 350 K, $t/\tau=10$. With $\beta=0.5$,

$$
F_{300}=1-e^{-\sqrt{0.1}}=0.271,\qquad
F_{350}=1-e^{-\sqrt{10}}=0.958.
$$

A run of $10^4$ s therefore covers most of the shift at 350 K but about a quarter of it at 300 K. If the cold measurement stops there, $\tau_1$ is an extrapolation that depends on the final shift assumed in the fit.

### (d) Errors in the data

Let $\ln\tau_1$ and $\ln\tau_2$ have independent errors of standard deviation $s$. The variance of their difference is $2s^2$, so the standard error of the energy is

$$
\delta E_a=\sqrt2\,s\,\frac{k}{\Delta}.
$$

For $s=0.20$, an error of about 20 % in each time, this is $\sqrt2\times0.20\times0.18096=0.051$ eV. The formula also shows why close temperatures are a poor choice at fixed $s$: as $T_2\to T_1$, $\Delta\to0$ and the error grows without limit.

The prefactor is less certain. Since $T_1/(T_2-T_1)=6$ and $T_2/(T_2-T_1)=7$, the result of (b) can be written

$$
\ln\tau_0=\ln\tau_1-7(\ln\tau_1-\ln\tau_2)=7\ln\tau_2-6\ln\tau_1.
$$

Its standard error is $s\sqrt{7^2+6^2}=1.84$, which is a factor of about 6 in $\tau_0$.

Temperature errors also matter. If the hot device was at 351 K instead of 350 K, with the times unchanged, recalculation lowers $E_a$ by 0.014 eV. The sign is clear: the same change of $\tau$ is then spread over a wider interval of $1/T$.

### (e) From slope to barrier

**Escape over a barrier.** Take an overdamped particle with friction coefficient $\gamma$ in a potential $U(x)$. In a short time $dt$ its mean displacement is $-U'dt/\gamma$, and its mean squared displacement is $2D\,dt$ to first order in $dt$, with $D=kT/\gamma$. Let $\theta(x)$ be its mean time to escape from $x$. After $dt$ has passed, the remaining mean time is the average of $\theta$ over the new positions:

$$
\theta=dt+\theta-\frac{U'}{\gamma}\theta'\,dt+D\theta''\,dt.
$$

Cancelling $\theta$, dividing by $dt$ and using $1/\gamma=D/kT$ gives

$$
D\left(\theta''-\frac{U'}{kT}\theta'\right)=-1.
$$

Multiplication by $e^{-U/kT}/D$ turns the left side into a derivative:

$$
\left(e^{-U/kT}\theta'\right)'=-\frac1D e^{-U/kT}.
$$

Place a reflecting wall at $x=a$, where $\theta'=0$, and an absorbing end at $x=b$ beyond the barrier, where $\theta=0$. Integrating twice, for a start at the well bottom $x=0$,

$$
\theta(0)=\frac{\gamma}{kT}\int_0^b dy\,e^{U(y)/kT}\int_a^y dz\,e^{-U(z)/kT}.
$$

Let the barrier height $E_b$ be much larger than $kT$. The inner integral then comes from the well, where $U\simeq\tfrac12\kappa_wz^2$, and equals $\sqrt{2\pi kT/\kappa_w}$. The outer one comes from the top at $x_b$, where $U\simeq E_b-\tfrac12\kappa_b(y-x_b)^2$, and equals $e^{E_b/kT}\sqrt{2\pi kT/\kappa_b}$. The product of the square roots supplies a factor $kT$, which cancels the one in front:

$$
\theta(0)\simeq\frac{2\pi\gamma}{\sqrt{\kappa_w\kappa_b}}\,e^{E_b/kT}.
$$

If $\gamma$ and $U$ do not depend on temperature, neither does the prefactor at this order, and the Arrhenius slope is the barrier height.

The double integral was also evaluated numerically for $U=E_b(3x^2-2x^3)$, with dimensionless $x$, $a=-0.6$ and $b=1.5$. The barrier for which the escape times at 300 and 350 K differ by a factor of 100 is 0.8336 eV. The two-point formula gives 0.8334 eV. For this smooth barrier the correction is thus far below the data error.

**A temperature-dependent prefactor.** For any smooth $\tau(T)$, the two-point formula gives the mean local slope over $1/T$:

$$
E_a=\frac1\Delta\int_{1/T_2}^{1/T_1}k\,\frac{d\ln\tau}{d(1/T)}\,d(1/T).
$$

Suppose the slow step is thermal emission of a carrier from a trap into a parabolic band, with a constant capture cross-section. The emission rate contains the thermal velocity, proportional to $T^{1/2}$, and the effective density of states, proportional to $T^{3/2}$. Then $\tau=CT^{-2}e^{E/kT}$ with constant $C$, and the local slope is $E+2kT$. Taking the ratio at the two temperatures,

$$
\ln\frac{\tau_1}{\tau_2}=2\ln\frac{T_2}{T_1}+\frac{E\Delta}{k}
\quad\Rightarrow\quad
E=E_a-\frac{2k}{\Delta}\ln\frac{T_2}{T_1}=0.778\ \text{eV}.
$$

The trap energy is 0.056 eV below the apparent energy. A third measurement at 325 K would hardly reveal this: with both curves passing through the two given points, the predicted times there differ by 0.59 %.

**A spread of barriers.** An amorphous material offers many local environments. Let the barriers have a Gaussian distribution with mean $E_0$ and standard deviation $\sigma$, and let each site relax exponentially. With $t=\tau_0e^{E_0/kT+y}$, the unrelaxed fraction is

$$
\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,e^{-z^2/2}
\exp\left[-e^{\,y-\sigma z/kT}\right].
$$

Setting this equal to $1/e$ defines $y(T)$, and the apparent energy from the $1/e$ times is $E_0+k[y(T_1)-y(T_2)]/\Delta$. For $\sigma=0.05$ eV, numerical solution puts it 0.012 eV above the mean barrier. This value belongs to the $1/e$ level only, because the spread also makes the curve shape depend on temperature. A stretched exponential fitted between 5 % and 95 % of the shift has $\beta\approx0.50$ at 300 K and 0.56 at 350 K, and its fitted times give 0.015 eV. Times read at 10 % and at 90 % of the shift give about $-0.05$ and $+0.05$ eV relative to the mean barrier (compare Variation 2).

**Tunnelling.** A light species such as hydrogen can pass below the barrier top. For undamped motion through an inverted parabola of angular frequency $\omega$, the transmission at energy $\varepsilon$ relative to the top is $1/(1+e^{-2\pi\varepsilon/\hbar\omega})$. Let $u=\hbar\omega/kT$, $x=\varepsilon/kT$ and $c=2\pi/u$. If the motion in the well is treated classically, the thermal rate is multiplied by

$$
Q=\int_{-\infty}^{\infty}\frac{e^{-x}}{1+e^{-cx}}\,dx,\qquad c>1,
$$

since the classical transmission, a step at $x=0$, would give 1. Shifting $x$ by $2\pi i/c$ multiplies the integrand by $e^{-2\pi i/c}$. The strip between the two lines contains one pole, at $x=i\pi/c$, with residue $e^{-i\pi/c}/c$. The residue theorem gives

$$
Q\left(1-e^{-2\pi i/c}\right)=\frac{2\pi i}{c}e^{-i\pi/c}
\quad\Rightarrow\quad
Q=\frac{\pi/c}{\sin(\pi/c)}=\frac{u/2}{\sin(u/2)}.
$$

For $\hbar\omega=100$ meV, $Q$ is 2.069 at 300 K and 1.664 at 350 K. Tunnelling shortens the cold time more, which flattens the Arrhenius plot. The classical barrier is therefore higher than $E_a$ by $(k/\Delta)\ln(2.069/1.664)=0.039$ eV. Quantised levels in a harmonic well of angular frequency $\omega_w$ would multiply the rate by a further $\sinh(u_w/2)/(u_w/2)$, with $u_w=\hbar\omega_w/kT$. This factor is also larger at the lower temperature; for $\hbar\omega_w=100$ meV it raises the correction from 0.039 to 0.064 eV. The condition $c>1$ means $T>\hbar\omega/2\pi k=185$ K. Nearer to that temperature the parabolic estimate diverges and cannot be used. At 300 and 350 K the finite height of the barrier matters a little: a symmetric Eckart barrier 0.87 eV high with the same curvature at the top gives 0.037 eV in place of 0.039 eV.

**The gate field.** Let 20 V fall across 100 nm of SiO$_2$. The field is 2 MV/cm, one fifth of a rough breakdown field of 10 MV/cm. If one elementary charge moves 0.1 nm along the average field to reach the barrier top, the potential difference along its path is $0.2\ \text{V/nm}\times0.1\ \text{nm}=0.020$ V, and the field lowers the barrier by 0.020 eV. The zero-field barrier would then be 0.020 eV above $E_a$. This small figure holds only for a short local hop. If a carrier leaves a trap that attracts it by a Coulomb force, its energy along a field of strength $\mathcal{E}$ is $-e^2/4\pi\epsilon r-e\mathcal{E}r$, where $e$ is the elementary charge and $\epsilon$ the permittivity. The maximum lies at $r=\sqrt{e/4\pi\epsilon\mathcal{E}}$ and is lowered by $2e\mathcal{E}r$ (Poole–Frenkel lowering). For 2 MV/cm and a relative permittivity of 3.9, $r=1.36$ nm and the lowering along the field is 0.54 eV. The field correction thus depends strongly on the mechanism and on where the slow step takes place, so the energy must be quoted with its bias.

These corrections belong to different mechanisms, and each was calculated alone, so they should not simply be added. Two of them, 0.056 eV for the $T^{-2}$ prefactor and 0.039 eV for tunnelling, are comparable with the 0.051 eV data error. The field lowering for a Coulomb trap can be several times larger than either. The value 0.83 eV is a sound summary of the two times, but its second decimal does not identify a barrier, and where the field acts on a charged trap not even its first decimal does.

**Comparison with a real device.** The bias, the insulator thickness and the two times are round numbers, not data from a particular device; real relaxation times depend strongly on processing, passivation and ambient. An energy of several tenths of an eV to about 1 eV is a reasonable rough scale for such instabilities. The attempt rate $1/\tau_0=10^9$ s$^{-1}$ is well below a rough lattice vibration rate of $10^{13}$ s$^{-1}$, and the factor of 6 found in (d) does not bridge that gap. It may reflect an entropy cost, strong friction, a small capture cross-section (about $10^{-18}$ cm$^2$ in the emission model above with an effective mass of 0.3 electron masses) or a process with several steps; the two times cannot decide. The two times also cannot show whether the curve has the same shape at both temperatures. If it does not, an energy read from early shifts differs from $E_a$, by 0.07 eV in the example of Variation 2.

## Variation 1: a parallel light-driven channel

*Illumination opens a second channel with a temperature-independent time $\tau_L=10^6$ s. The given times are the total times under light. What is the energy of the thermal channel?*

Take simple exponential relaxation, $\beta=1$, with both channels leading to the same final state. The probability of remaining unrelaxed is the product $e^{-t/\tau_{th}}e^{-t/\tau_L}$, so the rates add:

$$
\frac1\tau=\frac1{\tau_{th}}+\frac1{\tau_L}.
$$

At 300 K, $1/\tau_{th}=10^{-5}-10^{-6}=9\times10^{-6}$ s$^{-1}$, so $\tau_{th}=1.111\times10^5$ s. At 350 K, $1/\tau_{th}=10^{-3}-10^{-6}$ s$^{-1}$, so $\tau_{th}=1.001\times10^3$ s. The logarithm of their ratio is 4.7095, and

$$
E_{th}=0.18096\times4.7095\ \text{eV}=0.852\ \text{eV}.
$$

The light hides 0.019 eV of the thermal energy. To see the trend, differentiate $\ln\tau=-\ln(1/\tau_{th}+1/\tau_L)$ with respect to $1/kT$. Since the derivative of $1/\tau_{th}$ is $-E_{th}/\tau_{th}$,

$$
\frac{d\ln\tau}{d(1/kT)}=E_{th}\,\frac{1/\tau_{th}}{1/\tau_{th}+1/\tau_L}.
$$

The local slope is the thermal energy times the thermal share of the total rate. That share is 0.9 at 300 K. On further cooling it tends to zero and $\tau$ levels off at $\tau_L$. A small apparent energy under light can thus come from competing channels, without any lowering of the thermal barrier.

## Variation 2: reading an early time when the curve shape changes

*The relaxation times are as before, but $\beta=0.50$ at 300 K and 0.55 at 350 K. Someone uses the times at which 10 % of the shift is reached. What energy results?*

Setting $F(t_f)=f$ gives $(t_f/\tau)^\beta=-\ln(1-f)$. With $L=-\ln(1-f)$,

$$
t_f=\tau L^{1/\beta},\qquad
\ln\frac{t_{f,1}}{t_{f,2}}=\ln\frac{\tau_1}{\tau_2}
+\left(\frac1{\beta_1}-\frac1{\beta_2}\right)\ln L.
$$

For $f=0.10$, $L=0.10536$ and $\ln L=-2.2504$. The bracket is $2-1.8182=0.1818$, so the second term is $-0.409$. The apparent energy is

$$
0.18096\times(4.605-0.409)\ \text{eV}=0.759\ \text{eV},
$$

which is 0.074 eV below $E_a$, although neither relaxation time has changed.

If $\beta$ is the same at both temperatures, the bracket vanishes and every level gives the same energy. If $\beta$ changes, the level $f=1-1/e$, about 63 %, still returns $E_a$, because there $L=1$ and $\ln L=0$. Above that level $\ln L$ is positive, and the same change of $\beta$ raises the apparent energy. An energy taken from early shifts should therefore be quoted with its level and with the values of $\beta$.

The numerical output lists the main results.

## Calculated quantities

```
Temperatures: 300 and 350 K
Relaxation times: 1.0e+05 and 1.0e+03 s
Boltzmann constant: 8.617333e-05 eV/K
ln(tau1/tau2): 4.60517
1/T1 - 1/T2: 4.76190e-04 1/K
k/(1/T1 - 1/T2): 0.18096 eV
Activation energy Ea: 0.8334 eV
Ea converted: 80.4 kJ/mol
Ea/(k T1): 32.236
Prefactor tau0: 1.000e-09 s
Predicted time at 325 K: 8.377e+03 s
Barrier from escape-time integral: 0.8336 eV
Stress time for shift fractions: 1.0e+04 s
Shift fraction at 300 K, beta 0.50: 0.271
Shift fraction at 350 K, beta 0.50: 0.958
Error of each ln tau: 0.20
Resulting standard error of Ea: 0.051 eV
Change of Ea if hot point is 1 K hotter: -0.0140 eV
Beta at 300 and 350 K, changed case: 0.50, 0.55
Apparent energy from 10 % times: 0.7593 eV
Its difference from Ea: -0.0740 eV
Barrier with T^-2 prefactor: 0.7776 eV
Its difference from Ea: -0.0558 eV
T^-2 effect on time at 325 K: +0.59 %
Light-channel time: 1.0e+06 s
Thermal times without light: 1.1111e+05, 1.0010e+03 s
Thermal energy without light: 0.8523 eV
Its difference from Ea: +0.0189 eV
Barrier spread, standard deviation: 0.050 eV
Apparent energy minus mean barrier: +0.0122 eV
Barrier-frequency quantum: 100 meV
Tunnel rate factors at 300, 350 K: 2.069, 1.664
Classical barrier minus Ea, tunnelling: +0.0394 eV
Tunnelling crossover temperature: 185 K
Gate voltage and SiO2 thickness: 20 V, 100 nm
Oxide field: 2.00 MV/cm
Rough breakdown field, input: 10 MV/cm
Oxide field/breakdown field: 0.20
Charge displacement to barrier top: 0.1 nm
Field lowering of barrier: 0.020 eV
```
